# Photoionisation Threshold of a Zero-Range Defect below a Parabolic Band

A defect in the oxide of a gate stack holds one electron at an energy $E_B$ below the conduction band. Light of photon energy $W$ lifts the electron into the band. How does the cross-section start at threshold, and how large is it?

The band is a single parabolic valley of mass $m$ with empty states, treated by an envelope function. The defect attracts the electron only at one point, in the s wave, and is neutral once the electron has left. The lattice is rigid, there is no static field, the light is weak, and its wavelength is long compared with the bound state. Its field at the defect is taken equal to the macroscopic field in the film. Thus $E_B$ is the vertical, or optical, depth: the energy needed with the atoms held still.

The derivation uses Gaussian atomic units with $\hbar=1$, elementary charge 1 and light speed $c=1/\alpha$, where $\alpha$ is the fine-structure constant. The mass $m$ stays explicit, and $\hbar$ is restored in the final formula.

## (a) The bound state

**Find the normalised bound state and its Fourier transform.**

Away from the origin the electron is free, at energy $-E_B$:

$$-\frac{1}{2m}\nabla^2\psi=-E_B\psi .$$

For an s state put $\psi=u(r)/r$. Then $u''=\kappa^2u$ with $\kappa^2=2mE_B$, and the solution that decays is $u=Ce^{-\kappa r}$. The zero-range attraction enters as a boundary condition, $u'/u=-\kappa$ at $r=0$; its strength is thereby expressed through the depth. Normalisation requires

$$1=4\pi C^2\int_0^\infty e^{-2\kappa r}dr=\frac{2\pi C^2}{\kappa},\qquad \psi(r)=\sqrt{\frac{\kappa}{2\pi}}\,\frac{e^{-\kappa r}}{r}.$$

The angular average of $e^{-i\mathbf k\cdot\mathbf r}$ is $\sin(kr)/(kr)$, so

$$\phi(k)=\int e^{-i\mathbf k\cdot\mathbf r}\psi\,d^3r=\frac{4\pi C}{k}\int_0^\infty \sin(kr)\,e^{-\kappa r}dr .$$

The last integral is $k/(k^2+\kappa^2)$. With $4\pi C=\sqrt{8\pi\kappa}$,

$$\phi(k)=\frac{\sqrt{8\pi\kappa}}{k^2+\kappa^2}.$$

## (b) The dipole matrix element

**The defect also scatters the outgoing electron. Show that plane waves may nevertheless be used, and find the matrix element for light polarised along $z$.**

A final state is a plane wave plus a scattered wave. The zero-range centre acts in the s channel alone, so the scattered wave is spherically symmetric. Its dipole element with $\psi$ is the integral of $z$ times a spherically symmetric function, which vanishes because $z$ is odd. The plane wave therefore gives the full matrix element within this model.

Multiplying by $z$ under the Fourier integral is the same as applying $i\,\partial/\partial k_z$:

$$\langle\mathbf k|z|\psi\rangle=i\frac{\partial\phi}{\partial k_z}=-\frac{2ik_z\sqrt{8\pi\kappa}}{(k^2+\kappa^2)^2}.$$

The momentum operator offers a second form, $\langle\mathbf k|p_z|\psi\rangle=k_z\phi(k)$. Energy conservation reads $W=E_B+k^2/2m$, or

$$k^2+\kappa^2=2mW .$$

Using this for one factor in the denominator gives $imW\langle\mathbf k|z|\psi\rangle=k_z\phi=\langle\mathbf k|p_z|\psi\rangle$. The length and velocity forms agree, as they must for a potential that commutes with position.

## (c) From transition rate to cross-section

**Relate the cross-section to the dipole strength**

$$S(W)=\int\frac{d^3k}{(2\pi)^3}\,|\langle\mathbf k|z|\psi\rangle|^2\,\delta\!\left(E_B+\frac{k^2}{2m}-W\right).$$

For a field of amplitude $F$, the coupling is $zF\cos Wt$. Only its half $\tfrac12zFe^{-iWt}$ can be resonant with absorption. With $\Delta=E_B+k^2/2m-W$, first-order perturbation theory gives the probability density

$$|c_{\mathbf k}(t)|^2=\frac{F^2}{4}|\langle\mathbf k|z|\psi\rangle|^2\,\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}.$$

As a function of $\Delta$, the last factor is a peak of area $2\pi t$ that narrows as $t$ grows. It acts as $2\pi t\,\delta(\Delta)$ once its width is small compared with the energy scale on which the matrix element and density of states vary. The rate is therefore

$$\Gamma=2\pi\frac{F^2}{4}S=\frac{\pi F^2}{2}S .$$

In a medium of refractive index $n$ the magnetic amplitude is $nF$. The time-averaged energy flux is $ncF^2/8\pi$, and the photon flux is this divided by $W$. Hence

$$\sigma=\frac{\Gamma W}{ncF^2/8\pi}=\frac{4\pi^2\alpha}{n}\,W\,S(W).$$

The rate formula and the sum over final states in part (d) were tested together by following the driven bound state in time in a large sphere, with the dipole elements of part (b) as input and the coupling among band states left out. At $W=2E_B$, the charge emitted between the tenth and twentieth cycles gave 0.9996 of the predicted rate.

## (d) The threshold law

**Evaluate $S$ and obtain the cross-section. Which power of $W-E_B$ governs the onset, and where does it come from?**

The squared matrix element is $32\pi\kappa k_z^2/(k^2+\kappa^2)^4$. The angular integral of $k_z^2$ is $4\pi k^2/3$. For the radial integral, the delta function contributes $1/|d(k^2/2m)/dk|=m/k$, so $k^2\,dk$ becomes $mk$. Together,

$$S=\frac{1}{8\pi^3}\cdot\frac{4\pi k^2}{3}\cdot\frac{32\pi\kappa}{(k^2+\kappa^2)^4}\cdot mk
=\frac{16m\kappa k^3}{3\pi(k^2+\kappa^2)^4}.$$

Now insert $(k^2+\kappa^2)^4=16m^4W^4$:

$$\sigma=\frac{4\pi^2\alpha W}{n}\cdot\frac{\kappa k^3}{3\pi m^3W^4}
=\frac{4\pi\alpha}{3n}\,\frac{\kappa k^3}{m^3W^3}.$$

Since $\kappa=(2mE_B)^{1/2}$ and $k=[2m(W-E_B)]^{1/2}$, the product is $\kappa k^3=4m^2E_B^{1/2}(W-E_B)^{3/2}$. Restoring $\hbar$,

$$\boxed{\;\sigma(W)=\frac{16\pi\alpha\hbar^2}{3nm}\,\frac{E_B^{1/2}(W-E_B)^{3/2}}{W^3}\;},\qquad W>E_B,$$

and $\sigma=0$ below $E_B$. The energies combine to one inverse power, and $\hbar^2/m$ divided by an energy is an area, as required. This is the cross-section per electron.

Close to threshold $W^3$ may be replaced by $E_B^3$, which leaves

$$\sigma\simeq\frac{16\pi\alpha\hbar^2}{3nmE_B}\left(\frac{W-E_B}{E_B}\right)^{3/2}.$$

Of the three powers of $k$, one is the density of states. The other two come from the squared dipole element: light turns the s state into a p wave, and a slow p wave has little amplitude near the defect. The density of states alone would give a square-root onset.

## (e) Beyond the onset

**Find the maximum, check the total strength, and decide how measured data should be plotted to find $E_B$.**

Setting the logarithmic derivative to zero,

$$\frac{3}{2(W-E_B)}-\frac3W=0\quad\Rightarrow\quad W=2E_B .$$

There the energy factor is $E_B^2/(8E_B^3)$. With $\hbar^2/(mE_B)=2/\kappa^2$,

$$\sigma_{\max}=\frac{2\pi\alpha\hbar^2}{3nmE_B}=\frac{4\pi\alpha}{3n\kappa^2}.$$

The peak is the squared decay length times a small number set by $\alpha$. At high photon energy the formula falls as $W^{-3/2}$, as long as the band is still parabolic there.

For the total strength put $x=(W-E_B)/E_B$ and treat $n$ as constant:

$$\int_{E_B}^\infty\sigma\,dW=\frac{16\pi\alpha\hbar^2}{3nm}\int_0^\infty\frac{x^{3/2}dx}{(1+x)^3}
=\frac{16\pi\alpha\hbar^2}{3nm}\cdot\frac{3\pi}{8}=\frac{2\pi^2\alpha\hbar^2}{nm}.$$

The integral is the beta function $\Gamma(5/2)\Gamma(1/2)/\Gamma(3)$. The same total follows without the cross-section formula. In units $\hbar=1$, $[H,z]=-ip_z/m$ and $[z,[H,z]]=1/m$. The expectation value of the double commutator in the bound state is twice the sum of transition energy times $|z|^2$, so $\int WS\,dW=1/2m$. Multiplication by $4\pi^2\alpha/n$ gives $2\pi^2\alpha/(nm)$. The continuum carries all the strength, because this defect has no second bound level.

The pure power law is soon bent. Relative to it, the full formula carries the factor $(1+x)^{-3}$, which has dropped to 0.9 at $x=0.9^{-1/3}-1=0.036$. The useful plot is therefore

$$(\sigma W^3)^{2/3}\propto W-E_B ,$$

a straight line that meets the axis at $E_B$. Plotting $\sigma^{2/3}$ alone gives $x/(1+x)^2$, whose second derivative $(2x-4)/(1+x)^4$ is negative for $x<2$. A least-squares line through such a concave curve crosses it inside the fitted window and lies above it outside. In a window just above threshold, where the slope is positive, the line is still above zero at $x=0$ and reaches the axis below the true threshold.

## (f) How robust is the exponent?

**Consider in turn an anisotropic mass, a neutral core of finite size, and a core left with a positive charge.**

*Anisotropic mass.* Let the kinetic energy be $\sum_i p_i^2/2m_i$. The coordinates $r_i'=\sqrt{m_i/\bar m}\,r_i$ make it isotropic with mass $\bar m$. Take the defect to be a zero-range s-wave centre in these coordinates. Since $z=\sqrt{\bar m/m_z}\,z'$, the strength is $\bar m/m_z$ times the isotropic one, which varies as $1/\bar m$ at fixed $E_B$ and $W$. The arbitrary $\bar m$ cancels: light polarised along a principal axis sees the formula of part (d) with that axis's mass. The exponent is unchanged. A direct momentum-space integral for a mass ratio of 5 confirmed this for both polarisations.

*Neutral core of radius $R$.* Outside the core, a slow p wave normalised per unit energy is proportional to $k^{-1/2}\,kr\,j_1(kr)\simeq k^{3/2}r^2/3$. Its square varies as $k^3$. A short-range core multiplies this by a factor that tends to a constant as $k\to0$, unless it has a p resonance at threshold. The three-halves power survives, but the prefactor changes. This argument needs a core whose symmetry forbids emission into s waves, as a spherical core or a centre of inversion does. At a site of low symmetry even the nodeless ground state can emit into s waves, and the onset begins as a square root. For two zero-range centres a distance $1/\kappa$ apart, with bound amplitudes in the ratio 0.3 and light polarised along their axis, the local exponent is 0.5 at threshold, 0.71 at $x=0.001$ and 1.20 at $x=0.01$. By $x=0.05$ it is close to that of the formula in part (d).

For a square well with small $\kappa R$ the change can be found. Outside, $u=e^{-\kappa(r-R)}$, whose squared tail is $e^{2\kappa R}$ times that of $e^{-\kappa r}$. Inside, $u$ is nearly a quarter of a sine wave and adds $R/2$ to the norm $1/2\kappa$. The core also scatters the p wave, which adds to $r^2$ outside the core a term of order $R^3/r$. This changes the dipole integral only in relative order $(\kappa R)^3$, and the region inside $R$ matters only in relative order $(\kappa R)^4$. Hence

$$\frac{\sigma_R}{\sigma}\simeq\frac{e^{2\kappa R}}{1+\kappa R}\simeq1+\kappa R .$$

Both forms hold to first order only, since the inner norm has a further term $2\kappa R^2/\pi^2$. At $\kappa R=0.281$ they give 1.37 and 1.28, while the full value at onset is 1.34. A calculation with the well's own bound and p-wave states at $\kappa R=0.001$ gave this first-order change to within 5% of the change itself, at three photon energies. At $\kappa R=0.281$ the onset exponent was 1.4999.

*Charged core.* Let the final electron see an attraction $-1/\epsilon r$, where $\epsilon$ is the dielectric constant, and let $a^*=\epsilon/m$ be the effective Bohr radius. Near the centre, the Coulomb p wave that replaces $kr\,j_1(kr)$ is $C_1(kr)^2$, with

$$C_1^2=\frac{1+\eta^2}{9}\,\frac{2\pi\eta}{1-e^{-2\pi\eta}},\qquad \eta=\frac{1}{ka^*}.$$

The free value is $C_1^2=1/9$. As $k\to0$, $\eta$ grows and $C_1^2\to2\pi\eta^3/9\propto k^{-3}$. This cancels the $k^3$ of the neutral case, so the cross-section starts with a finite step. A calculation with full Coulomb waves, the bound state being held fixed, gave an onset exponent of 0.006. For an s-like bound state, the three-halves law thus requires a core that is neutral after emission, so that the defect carries one negative charge while filled. A p-like bound state could emit into s waves, and its onset would then follow a square root even with a neutral core.

## (g) An electron trap in hafnium dioxide

**Take $E_B=1.5$ eV, $m=0.2$ electron masses and $n=2.0$, rough typical values for an electron trap in an HfO$_2$ gate film. Find the cross-section and the emission rate for a single travelling wave of 10 mW/cm$^2$ inside the film.**

With $\hbar^2/m_e=0.0762$ eV nm$^2$, where $m_e$ is the free-electron mass,

$$\kappa=\sqrt{\frac{2(0.2)(1.5)}{0.0762}}\ \text{nm}^{-1}=2.81\ \text{nm}^{-1},\qquad \kappa^{-1}=0.36\ \text{nm}.$$

The peak lies at $2E_B=3.0$ eV, with

$$\sigma_{\max}=\frac{4\pi/137}{3(2.0)(2.81)^2}\ \text{nm}^2=1.9\times10^{-3}\ \text{nm}^2=1.9\times10^{-17}\ \text{cm}^2 .$$

Other energies follow from $\sigma/\sigma_{\max}=8x^{3/2}/(1+x)^3$. At 2.0 eV, $x=1/3$ and the ratio is 0.65, so $\sigma=1.3\times10^{-17}$ cm$^2$. At 1.6 eV the cross-section is $2.2\times10^{-18}$ cm$^2$, and at 4.0 eV it is $1.8\times10^{-17}$ cm$^2$. The maximum is broad.

At 3.0 eV the photon flux is $2.08\times10^{16}$ cm$^{-2}$s$^{-1}$. The emission rate is

$$(1.94\times10^{-17})(2.08\times10^{16})\ \text{s}^{-1}=0.40\ \text{s}^{-1},$$

a mean emission time of about 2.5 s if no electron is recaptured or exchanged with an electrode. A sheet of $10^{12}$ filled traps per cm$^2$ absorbs a fraction $1.9\times10^{-5}$ of such a wave. For traps that hold their charge in the dark, the loss of this charge is a more accessible signal than the absorption. In a film much thinner than the wavelength, reflection from the substrate changes the field at the trap, and the rate must be scaled with the squared field found there.

## (h) What the model leaves out

**Estimate the neglected effects for this trap. Which of them disturb the threshold, and which disturb the absolute size?**

*Phonons.* Let the vertical depth vary with a lattice coordinate $Q$ as $E_B+gQ$, for an oscillator of mass $M$ and frequency $\Omega$. After emission the lattice relaxes by $E_r=g^2/(2M\Omega^2)$. The thermal variance of $Q$ is $(\hbar/2M\Omega)\coth(\hbar\Omega/2k_BT)$, so the depth has the variance

$$w^2=E_r\,\hbar\Omega\,\coth\frac{\hbar\Omega}{2k_BT}.$$

Rough values $E_r=0.5$ eV and $\hbar\Omega=0.05$ eV give $w=0.18$ eV at 300 K. The thermal depth is $1.5-0.5=1.0$ eV, well below the optical one.

Averaging the formula over a Gaussian spread of depths, with the lattice frozen during each transition and the bound state adjusted to each depth, gives $2.6\times10^{-18}$ cm$^2$ at 1.5 eV, where the rigid lattice gives zero. At 2.0 eV and 3.0 eV the cross-section changes by less than 2%. These values depend on how the bound state follows the lattice. If $\kappa$ is instead kept at its value for the mean depth, the full multiphonon line shape gives $1.6\times10^{-18}$ cm$^2$ at 1.5 eV and a fall of 6% at 2.0 eV. A static spread of trap depths with the same width would give the same mean cross-section. The traps would then empty at unequal rates, however, and near threshold the deeper ones would keep their charge much longer.

*Static field.* An electron of energy near the band edge feels a field $F_s$ over a length $\ell$ at which $eF_s\ell=\hbar^2/2m\ell^2$. The corresponding energy, $(e^2F_s^2\hbar^2/2m)^{1/3}$, is 0.12 eV at 1 MV/cm and measures the rounding of the threshold. Tunnelling from the trap into the band without light carries the exponent

$$2\int_0^{E_B/eF_s}\frac{\sqrt{2m(E_B-eF_sz)}}{\hbar}\,dz=\frac{4\kappa E_B}{3eF_s}=56,$$

so in a rigid lattice the factor $e^{-56}$ would suppress it strongly at this field. Lattice vibrations weaken this protection, because they can lift the level towards the band and shorten the path. In the Gaussian picture above, a depth of 0.5 eV has the weight $e^{-15}$ and leaves a tunnelling exponent of 11, together a factor of about $e^{-26}$. The Gaussian exaggerates so large an excursion, but phonon-assisted tunnelling may still rival the optical emission of part (g) at this field. The rigid-lattice path is 15 nm long, more than the thickness of many gate films. In a thin film the electron can instead tunnel to an electrode. At a distance $d$ the exponent is then about $2\kappa d$, which is only 17 for 3 nm. With an attempt rate of $10^{13}$ s$^{-1}$, the mass used here and empty electrode states at the trap's energy, such escape is faster than the emission found in part (g) for traps within about 5.5 nm of an electrode, or 5 to 6 nm at 1 MV/cm, depending on the direction of the field. A heavier mass shortens this distance.

*Reading the threshold.* The bare three-halves power holds to 10% over only 0.054 eV, less than either broadening energy. For this trap it would be hidden. In a parabolic band the full formula remains useful farther up: a line through $(\sigma W^3)^{2/3}$ for the phonon-broadened values from 2 to 3 eV gives 1.49 eV, or 1.53 eV if $\kappa$ is kept fixed. By contrast, a line through $\sigma^{2/3}$ from 1.6 to 2.0 eV gives 1.38 eV even without broadening, for the reason found in part (e). If the band is not parabolic over the fitted window, the first line can also miss the depth, by an amount that depends on how both the dispersion and the matrix element change.

*Absolute size.* The following changes are each estimated with the other inputs held fixed.

- A neutral square-well core of radius 0.1 nm raises the cross-section by a factor of about 1.34, both near the onset and at the peak.
- A positive core acts on both states. With the attraction in the final state alone, it would raise the cross-section 0.5 eV above threshold by a factor of 1.12 with the static dielectric constant 20, or by a factor of 1.49 with the optical value $n^2=4$. The same core gives the bound state a Coulomb tail at the same depth, and with this included the factors are 1.36 and 3.6.
- A Lorentz local field, suited to a compact dipole in a cubic surrounding, would multiply it by $[(n^2+2)/3]^2=4$.
- A band mass of 1.0 at the same depth lowers the peak fivefold, to $3.9\times10^{-18}$ cm$^2$.
- In a two-band dispersion with a 5.8 eV gap, $\kappa^2$ is multiplied by $1-1.5/5.8=0.74$ and the final $k^2$ at the peak by 1.26. The matrix element would change too, so these factors show the scale of the effect and are not a corrected cross-section.
- The photon wavenumber is 0.011 of $\kappa$, so the long-wavelength assumption is safe.

*The real film.* The chosen depth and mass are rough. A light mass describes tunnelling through the gap, while states at the band edge may be heavier. The assumption most strained is the envelope function: a decay length of 0.36 nm is comparable with atomic spacings, and with a mass of 1.0 it would shrink to 0.16 nm. The mass and the local field alone can move the result by factors of five and four, in opposite directions. The value $2\times10^{-17}$ cm$^2$ is therefore an order-of-magnitude estimate. Away from the broadened threshold, the spectral shape rests on less, namely a neutral final core, a short-range s-like bound state, a parabolic band and a nearly constant refractive index. The numerical output below lists the inputs and most of the values used here.

## Computed values

```
TESTS OF THE MODEL
driven-state rate / formula: 0.9996
sum rule, integral / expected: 1.000000
onset power, finite neutral core: 1.4999
onset power, charged core: 0.0062
INPUTS (rough typical values for HfO2)
optical depth: 1.50 eV
band mass: 0.20 electron masses
refractive index: 2.00
band gap: 5.80 eV
static dielectric constant: 20
lattice relaxation energy: 0.50 eV
phonon energy: 0.050 eV
temperature: 300 K
static field: 1.0 MV/cm
light intensity in film: 10 mW/cm2
trap sheet density: 1.0e+12 per cm2
RESULTS
hbar^2/electron mass: 0.07620 eV nm2
kappa: 2.8061 per nm
decay length 1/kappa: 0.3564 nm
sigma at 1.6 eV: 2.202e-18 cm2
sigma at 2.0 eV: 1.261e-17 cm2
sigma at 2.5 eV: 1.826e-17 cm2
sigma at 3.0 eV: 1.941e-17 cm2
sigma at 4.0 eV: 1.762e-17 cm2
peak photon energy: 3.00 eV
photon flux at peak: 2.081e+16 per cm2 s
emission rate at peak: 0.404 per s
mean emission time: 2.48 s
fraction absorbed by trap sheet: 1.94e-05
excess where pure power is cut to 0.9: 0.0536 eV
threshold from sigma^(2/3), 1.6-2.0 eV: 1.381 eV
NEGLECTED EFFECTS
phonon width (standard deviation): 0.183 eV
thermal depth: 1.00 eV
broadened sigma at 1.5 eV: 2.579e-18 cm2
broadened sigma at 2.0 eV: 1.282e-17 cm2
broadened sigma at 3.0 eV: 1.926e-17 cm2
threshold, broadened, 2-3 eV fit: 1.491 eV
field rounding energy: 0.124 eV
tunnelling exponent: 56.1
two-band factor on kappa^2: 0.741
two-band factor on k^2 at peak: 1.259
core radius: 0.10 nm, kappa*radius: 0.281
finite-core factor at onset: 1.336
finite-core factor at peak: 1.343
charged-core factor, 0.5 eV excess, static: 1.120
charged-core factor, 0.5 eV excess, optical: 1.486
Lorentz local-field factor: 4.00
peak for mass 1.0: 3.882e-18 cm2
photon wavenumber / kappa at peak: 0.0108
```
